**Cubic centrifugal barrier for two silyl radicals**

For two fragments of reduced mass $\mu$ and orbital angular momentum $L$, attracted by $-C/r^6$, the program tests the barrier height $V_0=L^3/(3\sqrt6\,\mu^{3/2}C^{1/2})$ and its position $r_0=(6\mu C/L^2)^{1/4}$. It asserts that both agree with a direct search for the maximum, and that tails $1/r^4$, $1/r^6$ and $1/r^8$ give the powers 4, 3 and 8/3 of $L$. Planar trajectories started at $0.7r_0$ are asserted to turn back at $0.98V_0$ and to escape at $1.02V_0$. A numerical radial wave is asserted to agree with the parabolic transmission formula to within 0.03 at three energies near the top. For $L=20\hbar$ the output gives $r_0=1.00$ nm and $V_0=0.359$ meV. With a model Si–Si bond added, the barrier falls 10% below the cubic law at $L=14.8\hbar$ or $42.4\hbar$, depending on how fast the bond attraction decays. The program also asserts, for the slower decay near the thermal $L$ at 900 K, that the climb from the rotating molecule to the barrier top decreases with $L$.

## Numerical verification

```python
# Result under test: two fragments (reduced mass mu, orbital angular momentum L)
# attracted by -C/r^6 meet a centrifugal barrier at r0 = (6 mu C/L^2)^(1/4)
# of height V0 = L^3/(3 sqrt(6) mu^(3/2) C^(1/2)) above the separated fragments.
# The law needs r0 to lie outside the range of the chemical bond.
# Working units: eV, nm, ps; L is given in units of hbar.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf

hbar = sc.hbar / sc.e * 1e12                      # eV ps
mass_unit = sc.e * 1e-6                           # kg in one eV ps^2/nm^2
fragment_mass_u = 31.0
mu = 0.5 * fragment_mass_u * sc.atomic_mass / mass_unit
C = 1.8e-4                                        # eV nm^6
bond_length, bond_depth, damping_length = 0.235, 3.3, 0.40
temperature = 900.0
kT = sc.k * temperature / sc.e
L_example = 20.0


def r0_formula(L):
    return (6 * mu * C / (hbar * L)**2)**0.25


def V0_formula(L):
    return (hbar * L)**3 / (3 * np.sqrt(6) * mu**1.5 * np.sqrt(C))


def centrifugal(r, L):
    return (hbar * L)**2 / (2 * mu * r**2)


def tail(r, n=6):
    return -C / r**n


def with_bond(decay):
    """Morse bond plus a dispersion tail damped at short range."""
    def potential(r):
        s = np.exp(-decay * (r - bond_length))
        damp = -np.expm1(-(r / damping_length)**6)
        return bond_depth * (s * s - 2 * s) - C / r**6 * damp
    return potential


def outer_barrier(potential, L):
    """Position and height of the maximum, found by search."""
    grid = np.geomspace(0.3, 12.0, 3000)
    i = int(np.argmax(potential(grid) + centrifugal(grid, L)))
    assert 0 < i < len(grid) - 1
    res = minimize_scalar(lambda r: -(potential(r) + centrifugal(r, L)),
                          bounds=(grid[i - 1], grid[i + 1]),
                          method="bounded", options={"xatol": 1e-10})
    return res.x, -res.fun


# Barrier position and height against direct search
for L in (2.0, 10.0, 20.0, 40.0, 100.0):
    r_num, V_num = outer_barrier(tail, L)
    assert abs(r_num / r0_formula(L) - 1) < 1e-5
    assert abs(V_num / V0_formula(L) - 1) < 1e-8

# Power of L for several tails, from searched maxima
exponents = {}
for n in (4, 6, 8):
    low = outer_barrier(lambda r: tail(r, n), 20.0)[1]
    high = outer_barrier(lambda r: tail(r, n), 40.0)[1]
    exponents[n] = np.log2(high / low)
    assert abs(exponents[n] - 2 * n / (n - 2)) < 1e-6

r0, V0 = outer_barrier(tail, L_example)
V_double = outer_barrier(tail, 2 * L_example)[1]

# Curvature at the top by finite difference
h = 1e-3 * r0
U = lambda r: tail(r) + centrifugal(r, L_example)
curvature = (U(r0 + h) - 2 * U(r0) + U(r0 - h)) / h**2
hbar_omega = hbar * np.sqrt(-curvature / mu)
assert abs(curvature / (-4 * (hbar * L_example)**2 / (mu * r0**4)) - 1) < 1e-3
assert abs(hbar_omega / V0 / (6 / L_example) - 1) < 1e-3


# Planar trajectories under the bare attraction: no centrifugal term put in
def escapes(energy_ratio):
    r_start = 0.7 * r0
    v_tan = hbar * L_example / (mu * r_start)
    v_rad = np.sqrt(2 * (energy_ratio * V0 - tail(r_start)) / mu - v_tan**2)

    def motion(t, y):
        r = np.hypot(y[0], y[1])
        a = -6 * C / (mu * r**8)
        return [y[2], y[3], a * y[0], a * y[1]]
    far = lambda t, y: np.hypot(y[0], y[1]) - 3 * r0
    near = lambda t, y: np.hypot(y[0], y[1]) - 0.5 * r0
    far.terminal = near.terminal = True
    sol = solve_ivp(motion, (0, 5000), [r_start, 0, v_rad, v_tan],
                    method="DOP853", rtol=1e-10, atol=1e-12,
                    events=(far, near))
    assert sol.status == 1
    return len(sol.t_events[0]) > 0


assert not escapes(0.98)
assert escapes(1.02)


# Quantum transmission from a numerical radial wave, absorbed at short range
def transmission(energy_ratio):
    def k2(x):
        r = x * r0
        return 2 * mu * r0**2 / hbar**2 * (energy_ratio * V0 - U(r))

    def k_and_slope(x):
        d = 1e-5 * x
        slope = (np.sqrt(k2(x + d)) - np.sqrt(k2(x - d))) / (2 * d)
        return np.sqrt(k2(x)), slope
    x_in, x_out = 0.25, 20.0
    k, dk = k_and_slope(x_in)
    u = 1 / np.sqrt(k) + 0j
    sol = solve_ivp(lambda x, y: [y[1], -k2(x) * y[0]], (x_in, x_out),
                    [u, (-1j * k - dk / (2 * k)) * u],
                    method="DOP853", rtol=1e-9, atol=1e-11)
    assert sol.success
    u, du = sol.y[:, -1]
    k, dk = k_and_slope(x_out)
    root = np.sqrt(k)
    incoming = (root * u + 1j * (du + dk * u / (2 * k)) / root) / 2
    outgoing = (root * u - 1j * (du + dk * u / (2 * k)) / root) / 2
    assert abs(abs(incoming)**2 - abs(outgoing)**2 - 1) < 1e-4
    return 1 / abs(incoming)**2


ratios = (0.9, 1.0, 1.1)
T_wave = [transmission(e) for e in ratios]
T_parabola = [1 / (1 + np.exp(2 * np.pi * (1 - e) * V0 / hbar_omega))
              for e in ratios]
assert np.max(np.abs(np.array(T_wave) - T_parabola)) < 0.03


# Doubling an integer l instead of a continuous L
def quantum_height(l):
    return outer_barrier(tail, np.sqrt(l * (l + 1)))[1]


double_small = quantum_height(2) / quantum_height(1)
double_large = quantum_height(40) / quantum_height(20)
assert abs(double_small - 3**1.5) < 1e-5
assert double_small < double_large < 8

# Thermal rotation of the molecule: explicit sum over levels
B = hbar**2 / (2 * mu * bond_length**2)
l = np.arange(0, 1000)
weight = (2 * l + 1) * np.exp(-B * l * (l + 1) / kT)
L_thermal = np.sqrt(np.sum(weight * l * (l + 1)) / np.sum(weight))
assert abs(L_thermal**2 / (2 * mu * bond_length**2 * kT / hbar**2) - 1) < 0.01

# The bond's own attraction lowers the barrier and ends the cube law
decays = (13.0, 20.0)
L_limit, bond_at_example, bond_at_thermal = {}, {}, {}
for decay in decays:
    pot = with_bond(decay)
    for L in (10.0, 20.0, 40.0, L_thermal):
        assert outer_barrier(pot, L)[1] <= V0_formula(L) * (1 + 1e-9)
    L_limit[decay] = brentq(
        lambda L: outer_barrier(pot, L)[1] / V0_formula(L) - 0.9, 3, 100)
    bond_at_example[decay] = outer_barrier(pot, L_example)
    bond_at_thermal[decay] = outer_barrier(pot, L_thermal)

# First-order shift equals the extra attraction at the unperturbed top
pot = with_bond(20.0)
r15, V15 = outer_barrier(tail, 15.0)
shift = outer_barrier(pot, 15.0)[1] - V15
assert abs(shift / (pot(r15) - tail(r15)) - 1) < 0.03

# Climb from the rotating minimum to the top of the barrier
pot = with_bond(13.0)


def well(L):
    res = minimize_scalar(lambda r: pot(r) + centrifugal(r, L),
                          bounds=(0.18, 0.30), method="bounded",
                          options={"xatol": 1e-10})
    return res.x, res.fun


def climb(L):
    return outer_barrier(pot, L)[1] - well(L)[1]


slope_num = climb(L_thermal + 0.5) - climb(L_thermal - 0.5)
r_top, r_min = outer_barrier(pot, L_thermal)[0], well(L_thermal)[0]
slope_formula = hbar**2 * L_thermal / mu * (1 / r_top**2 - 1 / r_min**2)
assert abs(slope_num / slope_formula - 1) < 1e-3
assert slope_num < 0
climb_rest = -well(0.0)[1]
climb_thermal = climb(L_thermal)
assert climb_thermal < climb_rest

# Tail-only barrier as high as kT
L_kT = brentq(lambda L: outer_barrier(tail, L)[1] - kT, 20, 150)
r_kT = outer_barrier(tail, L_kT)[0]

# Dipole of SiH3 (UHF/def2-TZVP) at a fixed assumed pyramidal geometry
SiH, angle = 1.48, 111.0                          # angstrom, degrees
sin_t = 2 / np.sqrt(3) * np.sin(np.radians(angle / 2))
cos_t = np.sqrt(1 - sin_t**2)
atoms = [("Si", (0.0, 0.0, 0.0))]
for phi in 2 * np.pi * np.arange(3) / 3:
    atoms.append(("H", (SiH * sin_t * np.cos(phi),
                        SiH * sin_t * np.sin(phi), SiH * cos_t)))
mol = gto.M(atom=atoms, basis="def2-tzvp", spin=1, verbose=0)
mf = scf.UHF(mol)
mf.kernel()
assert mf.converged
dipole = np.linalg.norm(mf.dip_moment(unit="AU", verbose=0))
debye = dipole * sc.e * sc.value("Bohr radius") * sc.c * 1e21
r_au = r0 * 1e-9 / sc.value("Bohr radius")
gap = 0.01 * r_au                                 # separation of the charges
q = dipole / gap
E_dip = q * q * (2 / r_au - 1 / (r_au - gap) - 1 / (r_au + gap))
assert abs(E_dip / (-2 * dipole**2 / r_au**3) - 1) < 1e-3
E_dip *= sc.value("Hartree energy in eV")

print(f"fragment mass = {fragment_mass_u:.1f} u")
print(f"reduced mass = {mu * mass_unit / sc.atomic_mass:.2f} u")
print(f"C = {C:.2e} eV nm^6")
print(f"hbar^2/(2 mu) = {hbar**2 / (2 * mu):.4e} eV nm^2")
print(f"example L = {L_example:.0f} hbar")
print(f"barrier position r0 = {r0:.4f} nm")
print(f"centrifugal energy at r0 = {1e3*centrifugal(r0, L_example):.4f} meV")
print(f"tail energy at r0 = {1e3 * tail(r0):.4f} meV")
print(f"barrier height V0 = {1e3 * V0:.4f} meV")
print(f"V0/k = {V0 * sc.e / sc.k:.3f} K")
print(f"height at 2L = {1e3 * V_double:.4f} meV")
print(f"height ratio on doubling L = {V_double / V0:.4f}")
for n in exponents:
    print(f"power of L for tail 1/r^{n} = {exponents[n]:.4f}")
print(f"hbar omega at top = {1e3 * hbar_omega:.4f} meV")
print(f"hbar omega / V0 = {hbar_omega / V0:.4f}")
print(f"energy scale in tunnelling exponent, hbar omega/(2 pi) = "
      f"{1e3 * hbar_omega / (2 * np.pi):.4f} meV")
for e, tw, tp in zip(ratios, T_wave, T_parabola):
    print(f"transmission at E/V0={e:.1f}: wave {tw:.3f}, parabola {tp:.3f}")
print(f"height ratio l=1 to l=2 = {double_small:.3f}")
print(f"height ratio l=20 to l=40 = {double_large:.3f}")
print(f"bond length = {bond_length:.3f} nm")
print(f"Morse depth = {bond_depth:.1f} eV")
print(f"tail damping length = {damping_length:.2f} nm")
print(f"temperature = {temperature:.0f} K, kT = {1e3 * kT:.2f} meV")
print(f"rms thermal L of disilane = {L_thermal:.1f} hbar")
print(f"cube-law r0 at thermal L = {r0_formula(L_thermal):.3f} nm")
print(f"cube-law V0 at thermal L = {1e3 * V0_formula(L_thermal):.3f} meV")
for d in decays:
    re_, ve_ = bond_at_example[d]
    rt_, vt_ = bond_at_thermal[d]
    print(f"decay {d:.0f}/nm: 10% departure at L = {L_limit[d]:.1f} hbar")
    print(f"  example L: r = {re_:.3f} nm, height = {1e3 * ve_:.4f} meV")
    print(f"  thermal L: r = {rt_:.3f} nm, height = {1e3 * vt_:.3f} meV")
print(f"climb at L=0, decay 13/nm = {climb_rest:.4f} eV")
print(f"climb at thermal L, decay 13/nm = {climb_thermal:.4f} eV")
print(f"tail-only L with V0 = kT: {L_kT:.1f} hbar")
print(f"tail-only r0 with V0 = kT: {r_kT:.3f} nm")
print(f"SiH3 geometry: Si-H {SiH / 10:.3f} nm, H-Si-H {angle:.0f} deg")
print(f"SiH3 dipole, UHF/def2-TZVP = {debye:.4f} D")
print(f"aligned dipole energy at r0 = {1e3 * E_dip:.5f} meV")
print(f"aligned dipole energy / V0 = {abs(E_dip) / V0:.4f}")
print("verified")
```

Output:

```
fragment mass = 31.0 u
reduced mass = 15.50 u
C = 1.80e-04 eV nm^6
hbar^2/(2 mu) = 1.3484e-06 eV nm^2
example L = 20 hbar
barrier position r0 = 1.0003 nm
centrifugal energy at r0 = 0.5391 meV
tail energy at r0 = -0.1797 meV
barrier height V0 = 0.3594 meV
V0/k = 4.170 K
height at 2L = 2.8750 meV
height ratio on doubling L = 8.0000
power of L for tail 1/r^4 = 4.0000
power of L for tail 1/r^6 = 3.0000
power of L for tail 1/r^8 = 2.6667
hbar omega at top = 0.1078 meV
hbar omega / V0 = 0.3000
energy scale in tunnelling exponent, hbar omega/(2 pi) = 0.0172 meV
transmission at E/V0=0.9: wave 0.096, parabola 0.110
transmission at E/V0=1.0: wave 0.490, parabola 0.500
transmission at E/V0=1.1: wave 0.877, parabola 0.890
height ratio l=1 to l=2 = 5.196
height ratio l=20 to l=40 = 7.716
bond length = 0.235 nm
Morse depth = 3.3 eV
tail damping length = 0.40 nm
temperature = 900 K, kT = 77.56 meV
rms thermal L of disilane = 56.4 hbar
cube-law r0 at thermal L = 0.596 nm
cube-law V0 at thermal L = 8.040 meV
decay 13/nm: 10% departure at L = 14.8 hbar
  example L: r = 1.196 nm, height = 0.2908 meV
  thermal L: r = 0.944 nm, height = 3.896 meV
decay 20/nm: 10% departure at L = 42.4 hbar
  example L: r = 1.007 nm, height = 0.3580 meV
  thermal L: r = 0.701 nm, height = 6.607 meV
climb at L=0, decay 13/nm = 3.3431 eV
climb at thermal L, decay 13/nm = 3.2696 eV
tail-only L with V0 = kT: 120.0 hbar
tail-only r0 with V0 = kT: 0.408 nm
SiH3 geometry: Si-H 0.148 nm, H-Si-H 111 deg
SiH3 dipole, UHF/def2-TZVP = 0.0657 D
aligned dipole energy at r0 = -0.00538 meV
aligned dipole energy / V0 = 0.0150
verified
```
